Converting an indium flux from InAs monolayers to GaAs site units

**Question**

I grow III–V layers by molecular-beam epitaxy and am stuck on a unit. I calibrated my indium cell on an InAs(001) substrate at 450 °C by counting intensity oscillations in electron diffraction, and got 0.50 monolayers per second (ML/s). My gallium cell, calibrated on GaAs(001), gives 1.50 ML/s. I now want to grow InGaAs on GaAs(001) at 500 °C, and I had planned on an indium fraction of 0.50/(0.50 + 1.50) = 0.25.

A colleague says that the indium rate must first be converted to GaAs units. I tried to do this through the thickness. An InAs monolayer is 0.6058/2 nm thick, so the film grows at 0.15145 nm/s. A GaAs monolayer is 0.28265 nm thick, and dividing gives 0.536 ML/s. My colleague says that the rate should go down, not up. Who is right? And since InGaAs on GaAs is strained and stands taller than a relaxed film, does its height enter too?

**Answer**

Your colleague is right, and the height does not enter. The beam delivers a certain number of indium atoms per area and time, and that number is what you carry from one substrate to the other. A monolayer is a different number of atoms per area on the two crystals.

**How many atoms are in a monolayer**

Take one monolayer on (001) to be one plane of cation sites (In or Ga) together with its arsenic plane. In the zincblende structure the cations form a face-centred cubic lattice with lattice constant a. Look at the bottom face of the cubic cell, a square of area a². It has a cation at each of its four corners, each shared among four such squares, and one at its centre:

4 · (1/4) + 1 = 2 cations per area a².

The next cation plane lies a/2 higher. It cuts the cell through the centres of the four side faces. Each of these cations lies on an edge of the square cross-section and is shared between two squares, which gives 4 · (1/2) = 2 again. So every plane has the site density

N = 2/a²,

and the planes are a/2 apart. As a consistency check, N divided by a/2 is 4/a³, the four cations per cubic cell.

With room-temperature lattice constants of 0.5653 nm for GaAs and 0.6058 nm for InAs,

N_GaAs = 2/(0.5653 nm)² = 6.2585 nm⁻²
N_InAs = 2/(0.6058 nm)² = 5.4497 nm⁻².

InAs has the larger lattice constant and therefore fewer sites per area. The last digit of each density is carried only for the arithmetic: lattice constants with more digits move both by 0.0005 to 0.0007 nm⁻² and change their ratio, 0.8708, by at most one unit in the last digit.

**From the calibration to the flux, and back to a rate**

Call your calibrated rate R_I. Three assumptions turn it into an atomic flux. One oscillation must correspond to one completed monolayer. All arriving indium must stick. Arsenic must be in excess, so that indium sets the growth rate; if arsenic were scarce, the oscillations would measure the arsenic supply instead. The indium flux is then

J = R_I N_InAs = 2R_I/a_InAs²
J = 0.50 s⁻¹ · 5.4497 nm⁻² = 2.725 nm⁻² s⁻¹,

or 2.725 × 10¹⁴ cm⁻² s⁻¹.

Now let the same beam fall on GaAs, with cell temperature and geometry unchanged. The rate in GaAs site units, R_G, is the number of GaAs cation planes that this flux could fill per second:

R_G = J/N_GaAs = (2R_I/a_InAs²) · (a_GaAs²/2)

R_G = R_I (a_GaAs/a_InAs)².

The factors of 2 cancel because both crystals have the same structure and orientation. The numbers are

a_GaAs/a_InAs = 0.93315
(a_GaAs/a_InAs)² = 0.8708
R_G = 0.50 ML/s · 0.8708 = 0.435 ML/s.

The beam has not become weaker. Each GaAs plane asks for more atoms, so the same beam fills fewer planes per second.

It helps to write the factor in terms of the misfit f = (a_InAs − a_GaAs)/a_GaAs:

R_G/R_I = 1/(1 + f)² ≈ 1 − 2f for small f.

The 2 appears because a monolayer is an areal quantity and both in-plane directions contribute. For f = 0 the conversion disappears, as it must. Here f = 0.0716, and 1 − 2f = 0.857 falls 1.6 % below the exact 0.871, so use the exact form for numbers. In the opposite direction, a gallium rate calibrated on GaAs and used on a layer with the in-plane lattice constant of InAs is multiplied by (a_InAs/a_GaAs)², which is larger than one.

As for digits, a relative error in R_I passes unchanged into R_G. If your 0.50 is good to 2 %, so is the 0.435, and its third digit is then not significant. The indium fraction found below is then uncertain by about ±0.0035 from the indium rate alone.

**What went wrong with the thickness**

Your calculation was

R_I (a_InAs/2)/(a_GaAs/2) = R_I a_InAs/a_GaAs = 0.536 ML/s.

It makes two assumptions: that the thickness grown per second is the same on both substrates, and that a monolayer filled with indium is a_GaAs/2 high. Both fail, the second more badly. InAs strained to GaAs has, in linear elasticity with 2C₁₂/C₁₁ ≈ 1.09, a cell height of about 0.650 nm. It would grow at about 0.1415 nm/s, 7 % less than 0.15145 nm/s, and its monolayer would be 0.325 nm high, 15 % more than 0.28265 nm. The beam fixes neither of these lengths. It fixes the number of atoms per area and time, and the thickness follows from how densely the crystal packs them.

The thickness route does work if you include the density, and it also answers your question about height. The relaxed InAs film grows at the speed

v_I = R_I a_InAs/2

and contains 4/a_InAs³ indium atoms per volume. The product is the flux:

J = v_I · 4/a_InAs³ = 2R_I/a_InAs²,

as before. Next consider a layer strained to fit GaAs. Its unit cell has edges a_GaAs, a_GaAs and c, where c is the height set by the elastic response. The cell still holds four cations, so there are 4/(a_GaAs² c) cation sites per volume. If the flux J alone filled these sites, the thickness would grow at

v = J/[4/(a_GaAs² c)] = J a_GaAs² c/4.

Each monolayer is now c/2 thick. Dividing by that gives

R_G = v/(c/2) = J a_GaAs²/2 = R_I (a_GaAs/a_InAs)².

The height c cancels. A taller cell makes the film thicker per second and each monolayer thicker by the same factor. You need c when you want the well width in nanometres, but not when you count monolayers or atoms.

**What it does to your alloy**

Both rates must refer to the same site density before you add them. Your gallium rate R_Ga is already in GaAs units, so with full sticking of both metals

x = R_G/(R_G + R_Ga) = 0.4354/(0.4354 + 1.50) = 0.225.

The unconverted rate gave 0.250. You would have grown a layer with an indium fraction lower by 0.025 than planned, at a total rate of 1.94 ML/s instead of 2.00 ML/s.

To reach a chosen x at fixed R_Ga, solve the same relation for R_G. Multiplying out,

x R_G + x R_Ga = R_G
R_G (1 − x) = x R_Ga
R_G = R_Ga x/(1 − x).

Then convert back to what you must read on the InAs calibration:

R_I = R_Ga [x/(1 − x)] (a_InAs/a_GaAs)².

For x = 0.25 and R_Ga = 1.50 ML/s, R_G has to be 0.50 ML/s, so the InAs calibration must read 0.50/0.8708 ML/s.

Suppose now that the InGaAs layer becomes thick enough to relax, so that its in-plane lattice constant grows to some value a_p. Its site density becomes 2/a_p², and both metal rates, counted in the new sites, are multiplied by the same factor (a_p/a_GaAs)². That factor cancels in x. Relaxation changes the number of monolayers per second but not the composition, as long as both metals still stick completely.

**When the factor is different**

The lattice constant that matters in the calibration is the in-plane one of the layer whose oscillations you counted. If that is a_par, the general form is

R_G = R_I (a_GaAs/a_par)².

On an InAs substrate a_par = a_InAs, which is your case. If you could calibrate on InAs fully strained to GaAs, a_par would equal a_GaAs and no conversion would be needed. In practice pure InAs on GaAs(001) stays flat for less than roughly 2 ML before it forms islands, which leaves little room for counting oscillations.

A thick InAs buffer on GaAs lies in between. Suppose it is 95 % relaxed, meaning that 5 % of the difference between the two lattice constants remains:

a_par = 0.6058 nm − 0.05 · (0.6058 − 0.5653) nm = 0.6038 nm.

This gives R_G = 0.438 ML/s, which is 0.67 % above the fully relaxed result.

**How far the other assumptions can move the number**

*Cell temperature.* The conversion supposes that the indium flux is the same on both days. For evaporation from a melt at temperature T, the flux is proportional to p/√T, where p is the vapour pressure. With p proportional to exp(−L/kT), L being the heat of evaporation per atom and k the Boltzmann constant,

d(ln J)/dT = L/(kT²) − 1/(2T).

The first term comes from the exponential and dominates. For L = 2.4 eV and a cell at 800 °C, both rough values, one kelvin more raises the flux by 2.4 %. The whole lattice conversion is a reduction of 13 %, so a drift of about 6 K between calibration and growth matters as much as forgetting to convert.

*Loss of indium from the surface.* Some indium may evaporate again at 500 °C. An estimate of the ceiling comes from liquid indium. In a gas of atoms with mass m, pressure p and temperature T, the number density is n = p/(kT). The mean of the positive velocity component along one axis, counting atoms that move the other way as zero, is √[kT/(2πm)]. The one-way flux is therefore

J_evap = [p/(kT)] √[kT/(2πm)] = p/√(2πmkT).

In equilibrium a liquid evaporates as many atoms as arrive from its vapour, and this is the largest number that can arrive and stick. For the pressure I take the rough line

p = p₀ exp[−(L/k)(1/T − 1/T₀)], with p₀ = 10⁻⁸ Torr at T₀ = 760 K.

At 500 °C it gives 1.9 × 10⁻⁸ Torr, and J_evap is then 0.8 % of your indium flux. At the calibration temperature of 450 °C the figure is 0.07 %. These are ceilings as long as the indium on the surface is no more volatile than liquid indium, which I would expect while no droplets form. They are not predictions of the actual loss. The ceiling rises steeply if you grow hotter: the same line gives 1.3 % at 510 °C, 2.0 % at 520 °C and 4.6 % at 540 °C. The line itself is rough: another common fit to the vapour pressure, log₁₀(p/atm) = 5.374 − 12276 K/T, gives values about 30 % higher from 500 to 540 °C and 23 % higher at 450 °C, so read the value at 500 °C as about 1 %.

*Thermal expansion.* I used room-temperature lattice constants, although both layers are hot. Let e_GaAs and e_InAs be the relative expansions from 20 °C to the temperature at which each crystal is used. The conversion factor is multiplied by

[(1 + e_GaAs)/(1 + e_InAs)]² ≈ 1 + 2(e_GaAs − e_InAs).

Rough expansion coefficients of 6 × 10⁻⁶ K⁻¹ for GaAs and 5 × 10⁻⁶ K⁻¹ for InAs give

e_GaAs = 6 × 10⁻⁶ K⁻¹ · 480 K = 0.288 %
e_InAs = 5 × 10⁻⁶ K⁻¹ · 430 K = 0.215 %.

The rate rises by 2 · (0.288 − 0.215) % = 0.15 %, to 0.436 ML/s. Much of the expansion cancels because the factor is a ratio. For the composition x, the GaAs temperature that counts is the one at which the gallium rate was calibrated; for 600 °C the same coefficients raise the ratio of indium to gallium flux by 0.27 %, and x by 0.2 % of its value.

*Surface segregation.* This effect leaves the indium supply alone but changes where the indium ends up. During growth, part of the indium moves up onto each new layer instead of being buried. In a simple model, x monolayers of indium are supplied per layer, F_n is the indium floating on the surface after layer n, and a fraction S of the available indium moves up each time:

F_n = S(F_{n−1} + x), with F₀ = 0
x_n = (1 − S)(F_{n−1} + x).

Here x_n is the indium fraction buried in layer n. Iterating the first equation gives a geometric sum:

F_n = x(S + S² + … + Sⁿ) = xS(1 − Sⁿ)/(1 − S).

Insert F_{n−1} into the second equation:

x_n = (1 − S)x + xS(1 − Sⁿ⁻¹) = x(1 − Sⁿ).

With a rough S = 0.80 and x = 0.225, the first layer holds an indium fraction of 0.045 and the tenth 0.20. It takes 14 layers, about 4 nm, to reach 95 % of x. By then the floating population is close to its limit xS/(1 − S) = 0.90 ML. The model lets gallium fill the remaining sites and ignores the extra time that indium-poor layers need. With fixed beams, layer n needs 1 − x_n monolayers of gallium and receives r(1 − x_n) of indium in that time, with r = x/(1 − x). The deficit then shrinks per layer by S/[1 + r(1 − S)] = 0.756 instead of S. The first layer holds 0.055, the tenth 0.21, and 95 % of x is reached after 11 layers, about 3 nm. So take the whole profile as rough. The model also puts no cap on the surface indium. With these values the available indium exceeds one monolayer from the tenth layer on in the simple model and from the eighth with fixed beams, and at x = 0.25 the limit itself is 1.0 ML, so the model is at the edge of its validity.

**Set beside a real growth run**

A substrate temperature near 500 °C is ordinary for InGaAs on GaAs. Your total rate of 1.94 ML/s is on the fast side, since rates around 1 ML/s are typical, but the conversion factor does not depend on the rate. For the average composition of a thick layer, the assumption I would worry about first is the steady flux, at 2.4 % per kelvin of indium cell temperature, which is 0.004 in x. The gallium cell counts nearly as much: about 2 % per kelvin near 1000 °C, or 0.003 to 0.004 in x with the opposite sign. For a quantum well a few nanometres wide it is segregation: in the model above, the indium fraction at the lower interface is far below 0.225, however carefully the flux was converted. Incomplete relaxation of the calibration layer and thermal expansion each stay below 1 % of the indium rate for the values used here, and the evaporation ceiling is about 1 % as long as the substrate is not hotter than 500 °C.

So enter 0.435 ML/s for indium if your growth software counts in GaAs sites, and take x = 0.225 as the indium share of the metal flux with the present cell settings. A thin layer buries less: in the segregation model above, the average over 17 layers (about 5 nm) is only 0.17 to 0.18. If you want 0.25, raise the indium flux by the factor 1/0.8708 and confirm it on InAs at the new cell temperature. Keep the strain in mind: with a lattice constant linear in x, the misfit f to GaAs is 1.6 % at x = 0.225 and 1.8 % at x = 0.25. The equilibrium (Matthews–Blakeslee) critical thickness h of an uncapped, uniform layer with 60° dislocations solves f h = b(1 − ν/4)[ln(h/b) + 1]/[4π(1 + ν)], with b = a/√2 and ν ≈ 0.32, and is about 4 to 5 nm. The graded profile from segregation raises this to about 6 nm, and a layer capped with GaAs (right-hand side doubled) reaches about 11 to 12 nm. This formula treats the crystal as isotropic. With the cubic elastic constants the dislocation energy is 33 to 46 % larger, and the same force balance gives about 6 to 8 nm uncapped, 7 to 10 nm with the graded profile and 16 to 20 nm capped, so read all these thicknesses as uncertain by a factor of about 1.5. A layer much thicker than these values should not be assumed to stay strained and flat.
